# Choosing shielding output for TOSS spectra: pulse timings and centreband intensities

## The setting and the result

A program that computes NMR shieldings can report the isotropic value of each nucleus or the full tensor. For a magic-angle-spinning (MAS) spectrum recorded with total suppression of spinning sidebands (TOSS), the isotropic value fixes the line position. The line intensity needs the tensor as well, because TOSS removes the sidebands without collecting all their intensity in the centreband, and the part that is lost depends on the anisotropy.

Let four ideal π pulses act at \(t_1<t_2<t_3<t_4\), and let acquisition start at \(T\ge t_4\). Time is counted in rotor periods from the creation of transverse magnetization. The timings must satisfy

\[
F_m\equiv 2\sum_{k=1}^{4}(-1)^{k+1}e^{2\pi i m t_k}-1=0,\quad m=1,2,
\]
\[
T=2(t_2-t_1+t_4-t_3).
\]

Apart from whole periods and exchange of pulses of like sign, there are three solutions, and Newton iteration finds them. Even with correct timings, a crystallite at one rotor phase \(\gamma\) keeps its sidebands. They cancel in a uniform average over \(\gamma\). What remains is a centreband \(A_0\), with \(|A_0|<1\) whenever the anisotropy modulates the frequency; intensities are measured in units of the initial transverse magnetization, so the full signal would be 1.

The model is a spin-1/2 with a shift tensor and no couplings, relaxation or pulse widths.

## From the tensor to a phase

Let \(\sigma\) be the symmetric part of the computed shielding, \(\nu_L\) the Larmor frequency and \(\nu_r\) the rotor frequency. Define

\[
D=-\frac{\nu_L}{\nu_r}\left(\sigma-\sigma_{\rm iso}\mathbf 1\right),\qquad \operatorname{Tr}D=0 .
\]

The minus sign converts shielding to shift. An antisymmetric part would drop out of the quadratic form used below. We express \(D\) in axes fixed to the rotor, with \(z\) along the spinning axis. The field direction seen from the rotor is

\[
b=(s\cos\psi,\;s\sin\psi,\;c),\quad \psi=2\pi t+\gamma,
\]

with \(s^2=2/3\) and \(c^2=1/3\) at the magic angle. The anisotropic frequency, in units of \(\nu_r\), is \(b^TDb\). Its constant part is

\[
\frac{s^2}{2}(D_{xx}+D_{yy})+c^2D_{zz}=\frac13\operatorname{Tr}D=0 .
\]

Since \(2sc=2\sqrt2/3\), the rest is

\[
\begin{aligned}
b^TDb={}&\frac{2\sqrt2}{3}(D_{xz}\cos\psi+D_{yz}\sin\psi)\\
&+\frac23\left[\frac{D_{xx}-D_{yy}}2\cos2\psi+D_{xy}\sin2\psi\right].
\end{aligned}
\]

The phase grows at the rate \(2\pi b^TDb\) per period, while \(\psi\) grows at \(2\pi\). The phase is therefore the integral over \(\psi\), which we choose with zero mean:

\[
\begin{aligned}
\xi(\psi)={}&\frac{2\sqrt2}{3}(D_{xz}\sin\psi-D_{yz}\cos\psi)\\
&+\frac13\left[\frac{D_{xx}-D_{yy}}2\sin2\psi-D_{xy}\cos2\psi\right]\\
={}&\sum_{m=\pm1,\pm2}c_me^{im\psi}.
\end{aligned}
\]

Two harmonics and their conjugates give two complex conditions, or four real ones. Four adjustable timings match this number.

## What the pulses must do

A π pulse about \(x\) reverses \(M_y\), so \(M_x+iM_y\) becomes its complex conjugate and all phase gathered earlier changes sign. The interval between pulses \(k\) and \(k+1\) is followed by \(4-k\) pulses and carries the sign \((-1)^k\). Write \(\xi_k=\xi(\gamma+2\pi t_k)\), with \(t_0=0\) and \(t_5=T\). At \(T\) the anisotropic phase is

\[
\sum_{k=0}^{4}(-1)^k(\xi_{k+1}-\xi_k)
=-\xi_0+2\xi_1-2\xi_2+2\xi_3-2\xi_4+\xi_5 .
\]

A further time \(t\) adds \(\xi(\gamma+2\pi(T+t))-\xi_5\). The term \(\xi_5\) cancels, leaving

\[
\phi=\xi(\gamma+2\pi(T+t))+E(\gamma),\quad
E(\gamma)=\sum_m c_mF_me^{im\gamma}.
\]

If \(F_1=F_2=0\), then \(F_{-m}=F_m^*\) vanishes too and \(E=0\). An isotropic offset gathers a phase proportional to \(2(t_1-t_2+t_3-t_4)+T\). Setting this to zero gives the stated \(T\), so the isotropic phase of every line is zero when acquisition starts.

The conditions are also necessary if sidebands are to vanish for every tensor. For weak anisotropy, \(e^{i\phi}\approx1+i\phi-\phi^2/2\). In the \(\gamma\) average, \(\phi\) gives zero and the squares of \(\xi\) and \(E\) give constants in \(t\). The cross term is

\[
-\langle\xi E\rangle_\gamma=-\sum_m|c_m|^2F_m^*e^{2\pi im(T+t)},
\]

because the average pairs \(e^{im\gamma}\) with \(e^{-im\gamma}\). This is a sideband at \(m\) unless \(F_m=0\).

## Newton iteration

Expanding \(F\) to first order about the current timings and setting it to zero gives

\[
J\,\Delta t=-F,\qquad
\frac{\partial F_m}{\partial t_k}=4\pi im(-1)^{k+1}e^{2\pi imt_k}.
\]

Real and imaginary parts form a \(4\times4\) system. If \(J\) is invertible at the root, the neglected terms are of second order in the error, and so is the next error. If two timings agree modulo one period, two columns of \(J\) are equal up to sign and the step is undefined. Such starts must be avoided.

Take the start \((0.15,0.25,0.85,1.75)\). It has the symmetry \(t_3=1-t_1\), \(t_4=2-t_2\), so the imaginary parts of \(F\) vanish. With \(\theta_k=2\pi t_k\),

\[
F_m=4(\cos m\theta_1-\cos m\theta_2)-1 .
\]

Here \(\theta_1=54^\circ\) and \(\theta_2=90^\circ\), which gives \(F_1=1.351\) and \(F_2=1.764\). The second linear equation is \(-8\sin108^\circ\,\Delta\theta_1+8\sin180^\circ\,\Delta\theta_2=-1.764\), so \(\Delta\theta_1=0.2318\). The first is \(-4\sin54^\circ\,\Delta\theta_1+4\Delta\theta_2=-1.351\), so \(\Delta\theta_2=-0.1502\). Division by \(2\pi\) gives the first new row:

| Step | \(t_1\) | \(t_2\) | Norm of \(F\) |
|---|---:|---:|---:|
| 0 | 0.150000 | 0.250000 | 2.22 |
| 1 | 0.186898 | 0.226091 | 0.0557 |
| 2 | 0.189002 | 0.230225 | 0.00419 |
| 3 | 0.188821 | 0.230053 | 0.00000169 |
| 4 | 0.188821 | 0.230053 | below \(10^{-12}\) |

The error divided by the square of the preceding error is 1.63, 9.09 and 0.64 per period in successive steps. It is not constant, but it stays moderate while the error falls by orders of magnitude, as quadratic convergence requires. At the root, the ratio of the largest to the smallest singular value of \(J\) is 10.8, so \(J\) is invertible there. Singular timings are nevertheless close: \(t_1\) and \(t_2\) differ by only 0.041 period, and \(J\) is singular where they coincide.

## All solutions

Newton iteration alone cannot show that the list is complete; algebra can. Let \(z_k=e^{2\pi it_k}\), \(p=z_1+z_3\) and \(q=z_2+z_4\). The condition \(F_1=0\) gives \(q=p-\tfrac12\). Since \(z_k^*=1/z_k\), we have \(p^*=p/(z_1z_3)\). For nonzero \(p\) and \(q\),

\[
z_1z_3=p/p^*,\qquad z_2z_4=q/q^*.
\]

Using \(z_1^2+z_3^2=p^2-2z_1z_3\), and the same for the other pair, \(F_2=0\) becomes

\[
p^2-q^2-2(z_1z_3-z_2z_4)=\tfrac12 .
\]

Here \(p^2-q^2=(p-q)(p+q)=p-\tfrac14\), so

\[
z_1z_3-z_2z_4=\frac p2-\frac38 .
\]

If \(p=0\), then \(q=-1/2\) and \(z_2z_4=1\), which would require \(z_1z_3=5/8\). If \(q=0\), then \(p=1/2\) and \(z_1z_3=1\), which would require \(z_2z_4=9/8\). Neither has unit modulus, so both cases are excluded.

For real \(p\), both products are 1 and therefore \(p=3/4\), \(q=1/4\). Each pair is complex conjugate, with cosines \(3/8\) and \(1/8\). This is the root found above:

\[
t_1=\frac{\arccos(3/8)}{2\pi},\qquad t_2=\frac{\arccos(1/8)}{2\pi}.
\]

For complex \(p=x+iy\), put the difference of products over a common denominator:

\[
\frac p{p^*}-\frac{p-\frac12}{p^*-\frac12}
=\frac{-iy}{p^*(p^*-\frac12)} .
\]

Equate this to \(p/2-3/8\), clear the denominator, multiply by 2 and write \(R=|p|^2\):

\[
-2iy=Rp^*-\frac R2-\frac34p^{*2}+\frac38p^* .
\]

The imaginary part, divided by \(-y\), gives \(R=13/8+3x/2\). In the real part, \(x^2-y^2=2x^2-R\) gives

\[
R\left(x+\frac14\right)-\frac32x^2+\frac38x=0 .
\]

Inserting \(R\) cancels the quadratic terms and leaves \(19x/8+13/32=0\). Hence \(x=-13/76\), \(R=26/19\) and \(y=\pm\sqrt{R-x^2}\), a mirror pair. Each pair of unit numbers follows from its sum \(p\) as \((p/|p|)e^{\pm i\delta}\), with \(\cos\delta=|p|/2\), and likewise for \(q\). This is possible because \(|p|^2=1.37\) and \(|q|^2=R-x+\tfrac14=1.79\) are both below 4.

Of 400 random Newton starts, 399 converged within 60 steps, and they reached all three roots. Whole periods are then added until the pulses are in order and \(T\ge t_4\). One ordering with the shortest \(T\) for each root is

| Root | \(t_1\) | \(t_2\) | \(t_3\) | \(t_4\) | \(T\) |
|---|---:|---:|---:|---:|---:|
| 1 | 0.1888 | 0.2301 | 0.8112 | 1.7699 | 2.0000 |
| 2 | 0.1228 | 0.2002 | 0.4239 | 1.4670 | 2.2411 |
| 3 | 0.5761 | 0.7998 | 0.8772 | 1.5330 | 1.7589 |

The roots are isolated, and exchanging pulses of like sign leaves \(T\) unchanged. Adding a period to one pulse changes \(T\) by 2, so for a given root \(T\) can change only in steps of 2. Root 3 is the shortest and loses least to relaxation. Pulses of finite width must also fit. In the orderings listed, the smallest gap between pulses is 0.041 period for root 1 and 0.077 for roots 2 and 3. At \(\nu_r=2.5\) kHz, where a period is 400 µs, these are about 16 and 31 µs. On both counts root 3 is preferable to root 1 within this table.

## Why the rotor phase matters

Write \(e^{i\xi(\psi)}=\sum_NA_Ne^{iN\psi}\). After a correct TOSS sequence the sideband amplitudes are

\[
I_N(\gamma)=A_Ne^{iN(\gamma+2\pi T)} .
\]

Their moduli do not depend on \(\gamma\). Since \(|e^{i\xi}|=1\), Parseval's theorem gives \(\sum_N|I_N|^2=1\) for each \(\gamma\). A uniform average replaces \(e^{iN\gamma}\) by zero for \(N\ne0\) and by one for \(N=0\). The sidebands interfere away; nothing is transferred to \(N=0\).

The integrated spectrum equals the signal at the first acquired point. After the average this is \(A_0=\langle e^{i\xi}\rangle_\psi\), the mean of numbers on the unit circle. Its modulus reaches 1 only if \(\xi\) is constant. At \(T\) the isotropic phase is refocused, but the anisotropic phase \(\xi(\gamma+2\pi T)\) is still spread over the crystallites.

Without pulses, the phase is \(\xi(\gamma+2\pi t)-\xi(\gamma)\). The amplitude is \(A_Ne^{iN\gamma}e^{-i\xi(\gamma)}\), and the \(\gamma\) average of the last two factors is \(A_N^*\). Ordinary MAS therefore gives \(|A_N|^2\), with sum 1. Its anisotropic phase vanishes at the first point, so no integrated intensity is lost.

For an example, let the principal values of \(D\) be \(\delta\), \(-\delta(1+\eta)/2\) and \(-\delta(1-\eta)/2\). Take \(\delta\nu_r=5\) kHz, \(\nu_r=2.5\) kHz and \(\eta=0.5\), so \(\delta=2\). These three values belong to the principal \(z\), \(x\) and \(y\) axes, in that order. Starting parallel to the rotor axes, the principal axes are turned by \(\alpha=40^\circ\) about \(z\) and then by \(\beta=65^\circ\) about \(y\). Phases were integrated by Gauss–Legendre quadrature, the magnetization was conjugated at each pulse, and a discrete Fourier transform gave the amplitudes for root 1:

| \(N\) | TOSS, \(\gamma=0\), modulus | TOSS, averaged, modulus | MAS, averaged |
|---:|---:|---:|---:|
| −2 | 0.122 | 0.000 | 0.015 |
| −1 | 0.546 | 0.000 | 0.298 |
| 0 | 0.650 | 0.650 | 0.423 |
| +1 | 0.418 | 0.000 | 0.175 |
| +2 | 0.256 | 0.000 | 0.066 |

The MAS centreband is \(0.650^2=0.423\). At fixed \(\gamma\), the TOSS sidebands carry the power \(1-0.423=0.577\).

A powder contains all \(\gamma\) with equal weight, so one scan performs the average. Averaging over \(\alpha\) and \(\beta\) at fixed \(\gamma\) is not enough: for the same \(\delta\) and \(\eta\), the second sideband keeps the modulus 0.234. An uneven distribution also restores sidebands. For a density proportional to \(1+0.2\cos\gamma\), \(\langle e^{i\gamma}\rangle=0.1\), and the first sideband of our crystallite returns with modulus \(0.1\times0.418=0.042\). An oriented sample whose order is not axially symmetric about the spinning axis can therefore show sidebands even when the timings are correct, provided every scan starts at the same rotor position. Scans started at random rotor positions shift all \(\gamma\) together and, when added, restore the uniform average.

Timing errors act differently. If \(t_2\) is late by 0.02 period (8 µs here), with the other times held, the largest \(\gamma\)-averaged sideband of the crystallite is 0.086.

## Powder intensities: weak and strong anisotropy

The powder mean of \(A_0\) is real. Reflecting \(y\) reverses \(D_{xy}\) and \(D_{yz}\), and the reflected tensor \(D'\) obeys \(\xi_{D'}(-\psi)=-\xi_D(\psi)\). Its \(A_0\) is the complex conjugate, and both tensors occur with equal weight.

For weak anisotropy, \(\langle\xi\rangle=0\) gives \(A_0\approx1-\langle\xi^2\rangle/2\) in the powder, and \(|A_0|^2\approx1-\langle\xi^2\rangle\). For one crystallite,

\[
\begin{aligned}
\langle\xi^2\rangle_\psi=\frac12\Big[&\frac89(D_{xz}^2+D_{yz}^2)\\
&+\frac19\Big(\frac{(D_{xx}-D_{yy})^2}{4}+D_{xy}^2\Big)\Big].
\end{aligned}
\]

Isotropy, symmetry and zero trace fix the orientation average:

\[
\langle D_{ij}D_{kl}\rangle=g\left(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}-\tfrac23\delta_{ij}\delta_{kl}\right).
\]

Setting \(k=i\), \(l=j\) and summing gives \(\operatorname{Tr}D^2=g(9+3-2)=10g\). Each of the four squares above averages to \(g\), so \(\langle\xi^2\rangle=\tfrac12(\tfrac{16}9+\tfrac29)g=g\). To leading order the centrebands are

\[
\text{TOSS: }1-\frac{\operatorname{Tr}D^2}{20},\quad
\text{MAS: }1-\frac{\operatorname{Tr}D^2}{10},
\]

with \(\operatorname{Tr}D^2=\delta^2(3+\eta^2)/2\). In this limit the TOSS centreband exceeds the MAS centreband by half the MAS sideband intensity. The other half is missing from the spectrum.

Beyond this limit the average was computed with 32 Gauss–Legendre points in \(\cos\beta\) and 24 equally spaced values of \(\alpha\), for \(\eta=0.5\):

| \(\delta\) | TOSS centreband | MAS centreband |
|---:|---:|---:|
| 0.5 | 0.980 | 0.960 |
| 1 | 0.921 | 0.850 |
| 2 | 0.711 | 0.527 |
| 3 | 0.436 | 0.263 |
| 4 | 0.179 | 0.159 |
| 6 | −0.074 | 0.123 |
| 8 | −0.013 | 0.078 |

At \(\delta=1\) the leading-order TOSS value is \(1-1.625/20=0.919\), close to 0.921. At \(\delta=2\) it is 0.675 against 0.711, and the full average should be used. Between \(\delta=4\) and 6 the TOSS line changes sign. MAS averages \(|A_0|^2\), which cannot be negative; TOSS averages \(A_0\), whose contributions can cancel. A weak or inverted line is thus possible for a fully populated site.

## Guidance

- For line positions alone, the isotropic shielding suffices. For TOSS intensities of a powder, the principal values of the symmetric tensor are needed as well; for an oriented sample, so are the directions of its principal axes.
- Take as \(\delta\) the principal value of \(D\) with the largest modulus. If that principal shielding lies 50 ppm from the isotropic value, the deviation at \(\nu_L=100\) MHz is 5 kHz, so \(|\delta|=2\) at 2.5 kHz spinning. Some programs print the anisotropy \(\sigma_{33}-(\sigma_{11}+\sigma_{22})/2\) instead. With \(\sigma_{33}\) the principal value farthest from isotropic, this is 3/2 of the deviation and must first be multiplied by 2/3.
- Do not read site populations directly from TOSS areas. Two equally populated sites with \(\delta=1\) and 3, both with \(\eta=0.5\), give areas in the ratio \(0.921/0.436=2.1\).
- Dividing an area by its computed factor is reasonable while that factor is well away from zero. Near the sign change, a small tensor error becomes a large relative error. In the weak limit the loss scales as \(\delta^2\), so a small relative error in \(\delta\) doubles in the loss.
- If intensities matter most, spin fast enough to make \(|\delta|\) small, or record ordinary MAS and add the sidebands to the centreband. A modest increase in speed can weaken a TOSS line if it brings \(\delta\) closer to the sign change.

These factors cover the shift anisotropy alone. Relaxation during \(T\), imperfect pulses and couplings change the intensities further. Away from the magic angle, the constant part of \(b^TDb\) no longer vanishes, and each line acquires an orientation-dependent shift. The choice of \(T\) refocuses its phase at the start of acquisition, but the shift still broadens the lines of a powder.
